# From Uniformly Biased Relays to the Play Operator and Prandtl-Ishlinskii Hysteresis: verification in Python

```python
"""
Result under test: relays of equal half-width r, integrated uniformly over
their bias s, give the play operator p_r:
    (1/2) * integral_{-S}^{S} R_{r,s} ds = clip(p_r, -S, S),
so a Preisach density that does not depend on s gives the
Prandtl-Ishlinskii model  P = c*E + integral w(r) p_r dr.
Symbols: E field (kV/cm); R relay output, +1 or -1, with thresholds
up = s + r and down = s - r; w(r) play weight; w/2 density in (r, s);
w/4 density in the (up, down) plane; c reversible slope;
a_R = w/2 Rayleigh coefficient for constant w. P is in uC/cm2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erf

rng = np.random.default_rng(7)


def relay_step(state, field, up, down):
    """Relay outputs after a monotone move of the field."""
    return np.where(field >= up, 1.0, np.where(field <= down, -1.0, state))


def play_step(p, field, r):
    """Play value after a monotone move of the field."""
    return np.maximum(field - r, np.minimum(field + r, p))


# ---- one half-width: relays against play ---------------------------------
r_one = 1.0
S = 3.0
ds = 0.001
s = -S + ds * (np.arange(int(round(2 * S / ds))) + 0.5)
inner = np.abs(s) < 2.0
p = 0.4
state = np.sign(p - s)
q_old = 0.5 * ds * state.sum()
worst_play = 0.0
clipped_seen = False
for field in rng.uniform(-3.5, 3.5, 400):
    state = relay_step(state, field, s + r_one, s - r_one)
    p = float(play_step(p, field, r_one))
    assert np.array_equal(state, np.sign(p - s))
    q = 0.5 * ds * state.sum()
    worst_play = max(worst_play, abs(q - p))
    q_cut = 0.5 * ds * state[inner].sum()
    assert abs(q_cut - np.clip(p, -2.0, 2.0)) < ds
    clipped_seen = clipped_seen or abs(p) > 2.0
    # variational inequality, tested on the relay integral alone
    dq = q - q_old
    assert abs(field - q) <= r_one + ds
    assert dq * (field - q) - r_one * abs(dq) >= -8 * ds
    q_old = q
assert worst_play < ds and clipped_seen

# plays of two nearby inputs stay as close as the inputs
pa, pb, gap = 0.0, 0.0, 0.0
for field in rng.uniform(-3, 3, 400):
    other = field + rng.uniform(-0.1, 0.1)
    gap = max(gap, abs(other - field))
    pa = float(play_step(pa, field, r_one))
    pb = float(play_step(pb, other, r_one))
    assert abs(pa - pb) <= gap + 1e-12

# disordered start: remembered until the field range reaches 2r
state = np.where(np.abs(s) < r_one, np.sign(s), -np.sign(s))
p, low, high = 0.0, 0.0, 0.0
disorder = []
for field in (1.5, -0.4, -0.5):
    state = relay_step(state, field, s + r_one, s - r_one)
    p = float(play_step(p, field, r_one))
    low, high = min(low, field), max(high, field)
    disorder.append((field, high - low, 0.5 * ds * state.sum(), p))
assert abs(disorder[0][2] - disorder[0][3]) > 0.1
assert abs(disorder[1][2] - disorder[1][3]) > 0.05
assert abs(disorder[2][2] - disorder[2][3]) < ds

# ---- Preisach sum in the threshold plane ---------------------------------
A, N = 5.0, 200
h = 2 * A / N
centre = -A + h * (np.arange(N) + 0.5)
up, down = centre[:, None], centre[None, :]
half_width, bias = (up - down) / 2, (up + down) / 2
cell = h * h * (np.tril(np.ones((N, N)), -1) + 0.5 * np.eye(N))
index = np.arange(N)
virgin = np.sign(N - 1 - index[:, None] - index[None, :]).astype(float)


def preisach(mu, fields):
    """Sum of relays from the virgin state, with density mu(up, down)."""
    relays, out = virgin.copy(), []
    for f in fields:
        relays = relay_step(relays, f, up, down)
        out.append(np.sum(mu * cell * relays))
    return np.array(out)


r_grid = (h / 2) * (np.arange(N) + 0.5)


def prandtl(weight, fields):
    """Weighted sum of plays from the virgin state."""
    plays, out = np.zeros(N), []
    for f in fields:
        plays = play_step(plays, f, r_grid)
        out.append(np.sum(weight(r_grid) * plays) * h / 2)
    return np.array(out)


# rough model inputs
c = 0.10          # uC/cm2 per kV/cm
w0 = 0.02         # uC/cm2 per (kV/cm)^2
E0 = 4.0          # kV/cm
a_R = w0 / 2


def w_flat(r):
    return w0 + 0 * r


r_decay = 1.5


def w_exp(r):
    return w0 * np.exp(-r / r_decay)


mu_flat = w_flat(half_width) / 4
mu_exp = w_exp(np.abs(half_width)) / 4
turns = h * rng.integers(-90, 91, 60)
worst_flat = np.max(np.abs(preisach(mu_flat, turns) - prandtl(w_flat, turns)))
assert worst_flat < 1e-10
pe, qe = preisach(mu_exp, turns), prandtl(w_exp, turns)
assert np.max(np.abs(pe - qe)) < 1e-3 * np.max(np.abs(qe))


# virgin curve and loop branch for a weight that is not constant
def phi_exp(E):
    return w0 * (r_decay * E - r_decay**2 * (1 - np.exp(-E / r_decay)))


n0 = int(round(E0 / h))
rise = h * np.arange(0, n0 + 1)
fall = h * np.arange(n0, -n0 - 1, -1)
climb = h * np.arange(-n0, n0 + 1)
path = np.concatenate([rise, fall, climb])
run = preisach(mu_exp, path)
tol = 1e-3 * phi_exp(E0)
assert np.max(np.abs(run[:len(rise)] - phi_exp(rise))) < tol
branch = run[len(rise):len(rise) + len(fall)]
masing = phi_exp(E0) - 2 * phi_exp((E0 - fall) / 2)
assert np.max(np.abs(branch - masing)) < tol


def loop_area(values):
    down_part = values[len(rise):len(rise) + len(fall)]
    up_part = values[len(rise) + len(fall):]
    return np.trapezoid(down_part[::-1] - up_part, climb) if hasattr(
        np, "trapezoid") else np.trapz(down_part[::-1] - up_part, climb)


loss_exp = 4 * quad(lambda r: w_exp(r) * r * (E0 - r), 0, E0)[0]
assert abs(loop_area(run) / loss_exp - 1) < 2e-3

# constant weight: Rayleigh loop
run = preisach(mu_flat, path)
branch = run[len(rise):len(rise) + len(fall)]
rayleigh = a_R * E0 * fall + a_R / 2 * (E0**2 - fall**2)
assert np.max(np.abs(branch - rayleigh)) < 1e-10
up_branch = run[len(rise) + len(fall):]
rayleigh_up = a_R * E0 * climb - a_R / 2 * (E0**2 - climb**2)
assert np.max(np.abs(up_branch - rayleigh_up)) < 1e-10
loss = 4 / 3 * a_R * E0**3            # kV/cm * uC/cm2 = mJ/cm3
loss_relays = loop_area(run)
assert abs(loss_relays / loss - 1) < 1e-3


# converse: the density is recovered from falls after a rise to a
def fall_height(mu, a, b):
    top, bottom = preisach(mu, [-A, a, b])[1:]
    return top - bottom


mu_test = mu_flat * np.exp(-bias**2 / (2 * 2.0**2))
a, b, d = 3.0, 1.0, 0.1
mixed = (fall_height(mu_test, a + d, b + d) - fall_height(mu_test, a + d, b - d)
         - fall_height(mu_test, a - d, b + d)
         + fall_height(mu_test, a - d, b - d)) / (4 * d * d)
mu_expected = w0 / 4 * np.exp(-((a + b) / 2)**2 / (2 * 2.0**2))
assert abs(-0.5 * mixed / mu_expected - 1) < 0.01

# equal swings at two biases
swing_0 = fall_height(mu_flat, 1.0, -1.0)
swing_3 = fall_height(mu_flat, 4.0, 2.0)
assert abs(swing_0 - swing_3) < 1e-10
assert abs(swing_0 - 2 * a_R * 1.0**2) < 1e-10

# ---- worked field path ---------------------------------------------------
example = np.array([4.0, -4.0, 4.0, 1.0, 2.5, 0.0])
P_play = c * example + prandtl(w_flat, example)
P_relay = c * example + preisach(mu_flat, example)
assert np.max(np.abs(P_play - P_relay)) < 1e-10
state, p, rows = -np.sign(s), 0.0, []
for field in example:
    state = relay_step(state, field, s + r_one, s - r_one)
    p = float(play_step(p, field, r_one))
    rows.append((p, 0.5 * ds * state.sum()))
    assert abs(rows[-1][0] - rows[-1][1]) < ds

remanence = branch[n0]
zero_field = brentq(lambda E: (c + a_R * E0) * E + a_R / 2 * (E0**2 - E**2),
                    -E0, 0)
P_fall = c * fall + branch
assert abs(np.interp(zero_field, fall[::-1], P_fall[::-1])) < 1e-4
to_si = 1e-2 / 1e5                    # (uC/cm2)/(kV/cm) in F/m
chi_rev = c * to_si / const.epsilon_0
chi_amp = (c + a_R * E0) * to_si / const.epsilon_0

# ---- neglected effects for one set of rough inputs -----------------------
# (the share of the main peak depends strongly on spread_c)
sigma_bias = 10.0      # kV/cm
P_sat = 30.0           # uC/cm2
E_c, spread_c = 10.0, 2.0   # kV/cm
barrier_eV, attempt, freq = 2.5, 1e12, 10.0
heat_capacity = 3.0    # J/(cm3 K)
conductivity = 1e-12   # S/cm
E_break = 50.0         # kV/cm


def amplitude(nu, E):
    """Irreversible P at the virgin tip, Gaussian bias factor, peak value 1."""
    norm = sigma_bias * np.sqrt(2 * np.pi)
    return quad(lambda r: nu(r) * norm
                * erf((E - r) / (sigma_bias * np.sqrt(2))), 0, E)[0]


mu_spread = mu_flat * np.exp(-bias**2 / (2 * sigma_bias**2))
amp_flat = a_R * E0**2
amp_spread = amplitude(lambda r: w0 / 2, E0)
assert abs(preisach(mu_spread, [E0])[0] / amp_spread - 1) < 1e-3
spread_change = amp_spread / amp_flat - 1
swing_change = fall_height(mu_spread, 4.0, 2.0) / swing_3 - 1


def nu_peak(r):
    return (P_sat / (2 * np.pi * spread_c * sigma_bias)
            * np.exp(-(r - E_c)**2 / (2 * spread_c**2)))


peak_4 = amplitude(nu_peak, 4.0) / (a_R * 4.0**2)
peak_6 = amplitude(nu_peak, 6.0) / (a_R * 6.0**2)


def width_factor(T, f):
    """Thermally reduced half-width over its zero-temperature value."""
    u = barrier_eV * const.e / (const.k * T)
    ramp = 8 * f                      # ramp rate 4*E0*f over r = E0/2
    return 1 - np.log(attempt / (u * ramp)) / u


def hazard(x, T, f):
    u = barrier_eV * const.e / (const.k * T)
    return quad(lambda y: attempt / (8 * f) * np.exp(-u * (1 - y)), 0, x,
                epsabs=1e-10, limit=200)[0]


x_num = brentq(lambda x: np.log(hazard(x, 300.0, freq)), 0.6, 0.95)
factor = width_factor(300.0, freq)
assert abs(x_num - factor) < 1e-6
decade_change = factor / width_factor(300.0, 10 * freq) - 1
warm_change = factor / width_factor(350.0, freq) - 1
heating = loss / heat_capacity        # mK per cycle
leak = conductivity * E0 * 1e3 / (np.pi * freq) * 1e6   # uC/cm2
leak_num = quad(lambda t: conductivity * E0 * 1e9
                * np.sin(2 * np.pi * freq * t), 0, 0.5 / freq)[0]
assert abs(leak_num / leak - 1) < 1e-8

# ---- output --------------------------------------------------------------
print(f"largest |relay integral - play|, 400 moves: {worst_play:.1e} kV/cm")
print(f"bias step of that integral: {ds:.3f} kV/cm")
print(f"largest |Preisach - PI|, 60 moves: {worst_flat:.1e} uC/cm2")
print("disordered start, r = 1 kV/cm (all in kV/cm):")
for f, span, q, pl in disorder:
    print(f"  E {f:5.2f}  range {span:.2f}  relays {q:.3f}  play {pl:.3f}")
print(f"reversible slope c: {c:.3f} uC/cm2 per kV/cm")
print(f"play weight w: {w0:.4f} uC/cm2 per (kV/cm)^2")
print(f"Rayleigh coefficient a_R: {a_R:.4f} uC/cm2 per (kV/cm)^2")
print(f"threshold-plane density w/4: {w0/4:.4f} uC/cm2 per (kV/cm)^2")
print(f"field amplitude E0: {E0:.1f} kV/cm")
print("path: E, play r=1, relay integral (kV/cm); P PI, P Preisach (uC/cm2)")
for f, (pl, q), x, y in zip(example, rows, P_play, P_relay):
    print(f"  {f:5.2f} {pl:7.3f} {q:7.3f} {x:9.5f} {y:9.5f}")
print(f"irreversible P at the tip: {amp_flat:.4f} uC/cm2")
print(f"remanence of the loop: {remanence:.4f} uC/cm2")
print(f"zero-crossing field, falling branch: {zero_field:.4f} kV/cm")
print(f"loss per cycle, formula: {loss:.4f} mJ/cm3")
print(f"loss per cycle, relay loop: {loss_relays:.4f} mJ/cm3")
print(f"reversible susceptibility: {chi_rev:.0f} (no unit)")
print(f"amplitude susceptibility at E0: {chi_amp:.0f} (no unit)")
print(f"irreversible fall over 2 kV/cm, centre 0: {swing_0:.5f} uC/cm2")
print(f"irreversible fall over 2 kV/cm, centre 3 kV/cm: {swing_3:.5f} uC/cm2")
print(f"density recovered / true, biased test: {-0.5*mixed/mu_expected:.4f}")
print(f"rough inputs: bias spread {sigma_bias:.0f} kV/cm, P_sat {P_sat:.0f} uC/cm2")
print(f"  main peak at {E_c:.0f} kV/cm, its width {spread_c:.0f} kV/cm")
print(f"  barrier {barrier_eV:.1f} eV, attempts {attempt:.0e} Hz, drive {freq:.0f} Hz")
print(f"  heat capacity {heat_capacity:.0f} J/(cm3 K), leakage {conductivity:.0e} S/cm")
print(f"bias spread, change of irreversible tip P: {100*spread_change:.2f} %")
print(f"bias spread, change of irreversible fall at 3 kV/cm: {100*swing_change:.2f} %")
print(f"main peak added to irreversible tip P, E0 = 4 kV/cm: {100*peak_4:.2f} %")
print(f"main peak added to irreversible tip P, E0 = 6 kV/cm: {100*peak_6:.1f} %")
print(f"thermal half-width factor at 300 K: {factor:.3f}")
print(f"a_R change per frequency decade up (equal barriers, width scaling only): {100*decade_change:.1f} %")
print(f"a_R change from 300 K to 350 K (equal barriers, width scaling only): {100*warm_change:.1f} %")
print(f"adiabatic self-heating: {heating:.3f} mK per cycle")
print(f"leakage charge per half cycle: {leak:.2e} uC/cm2")
print(f"leakage charge / remanence: {100*leak/remanence:.2f} %")
print(f"E0 / rough breakdown field of {E_break:.0f} kV/cm: {E0/E_break:.2f}")
print("every check passed")
```

Printed output:

```
largest |relay integral - play|, 400 moves: 5.0e-04 kV/cm
bias step of that integral: 0.001 kV/cm
largest |Preisach - PI|, 60 moves: 5.6e-17 uC/cm2
disordered start, r = 1 kV/cm (all in kV/cm):
  E  1.50  range 1.50  relays 1.000  play 0.500
  E -0.40  range 1.90  relays 0.600  play 0.500
  E -0.50  range 2.00  relays 0.500  play 0.500
reversible slope c: 0.100 uC/cm2 per kV/cm
play weight w: 0.0200 uC/cm2 per (kV/cm)^2
Rayleigh coefficient a_R: 0.0100 uC/cm2 per (kV/cm)^2
threshold-plane density w/4: 0.0050 uC/cm2 per (kV/cm)^2
field amplitude E0: 4.0 kV/cm
path: E, play r=1, relay integral (kV/cm); P PI, P Preisach (uC/cm2)
   4.00   3.000   3.000   0.56000   0.56000
  -4.00  -3.000  -3.000  -0.56000  -0.56000
   4.00   3.000   3.000   0.56000   0.56000
   1.00   2.000   2.000   0.21500   0.21500
   2.50   2.000   2.000   0.37625   0.37625
   0.00   1.000   1.000   0.08000   0.08000
irreversible P at the tip: 0.1600 uC/cm2
remanence of the loop: 0.0800 uC/cm2
zero-crossing field, falling branch: -0.5602 kV/cm
loss per cycle, formula: 0.8533 mJ/cm3
loss per cycle, relay loop: 0.8533 mJ/cm3
reversible susceptibility: 1129 (no unit)
amplitude susceptibility at E0: 1581 (no unit)
irreversible fall over 2 kV/cm, centre 0: 0.02000 uC/cm2
irreversible fall over 2 kV/cm, centre 3 kV/cm: 0.02000 uC/cm2
density recovered / true, biased test: 1.0000
rough inputs: bias spread 10 kV/cm, P_sat 30 uC/cm2
  main peak at 10 kV/cm, its width 2 kV/cm
  barrier 2.5 eV, attempts 1e+12 Hz, drive 10 Hz
  heat capacity 3 J/(cm3 K), leakage 1e-12 S/cm
bias spread, change of irreversible tip P: -1.31 %
bias spread, change of irreversible fall at 3 kV/cm: -4.47 %
main peak added to irreversible tip P, E0 = 4 kV/cm: 1.14 %
main peak added to irreversible tip P, E0 = 6 kV/cm: 11.2 %
thermal half-width factor at 300 K: 0.807
a_R change per frequency decade up (equal barriers, width scaling only): -2.9 %
a_R change from 300 K to 350 K (equal barriers, width scaling only): 4.4 %
adiabatic self-heating: 0.284 mK per cycle
leakage charge per half cycle: 1.27e-04 uC/cm2
leakage charge / remanence: 0.16 %
E0 / rough breakdown field of 50 kV/cm: 0.08
every check passed
```
